# Trigonometric, algebraic and hyperbolic potentials in an undoped double-gate film: a program that tests the result

```python
# Undoped film between two independently biased gates, Boltzmann electrons.
# Result under test: with y = x/t, n = n_t exp(u), n_t = eps*kT/(e^2 t^2),
# Poisson's equation is u'' = exp(u), and C = u'^2 - 2 exp(u) is constant.
# exp(u) = 2/S(y+a)^2, S = sin(kz)/k (C<0), z (C=0), sinh(kz)/k (C>0),
# k = sqrt|C|/2; a is the scaled distance of the pole outside the film.
# r1, r2: oxide thickness times permittivity ratio, over film thickness.
# g1, g2: gate potentials / thermal voltage + ln(n_i/n_t); gate 1 is higher.
# Numerical side: Chebyshev collocation of the unscaled equation (V, nm).
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.interpolate import BarycentricInterpolator

# ---------- parameters (rough typical values for a silicon fin) ----------
KS, KOX = 11.7, 3.9
TEMP = 300.0
VT = sc.k * TEMP / sc.e                       # V
NI = 1e10 * 1e-21                             # nm^-3
FILM, OX = 10.0, (1.5, 1.5)                   # nm
DV = 0.15                                     # V between the gates
COUL = sc.e / sc.epsilon_0 * 1e9              # V nm
HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18  # eV nm^2
ML, MT = 0.916, 0.19                          # silicon valley masses
NC = 12 * ((ML * MT**2)**(1 / 3) * sc.m_e * sc.k * TEMP
           / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27   # nm^-3
OFFSET = VT * np.log(NC / NI)                 # band edge above midgap level, eV

# ---------- Chebyshev grid on [0, 1] ----------
M = 56
xi = np.cos(np.pi * np.arange(M + 1) / M)
edge = np.ones(M + 1)
edge[0] = edge[-1] = 2.0
edge *= (-1.0)**np.arange(M + 1)
D = np.outer(edge, 1 / edge) / (xi[:, None] - xi[None, :] + np.eye(M + 1))
D -= np.diag(D.sum(axis=1))
Y, D1 = (1 - xi) / 2, -2 * D
D2 = D1 @ D1
moments = np.array([2 / (1 - j * j) if j % 2 == 0 else 0.0
                    for j in range(M + 1)])
W = np.linalg.solve(np.polynomial.chebyshev.chebvander(xi, M).T, moments) / 2


def density_unit(film, vt=VT):
    return KS * vt / (COUL * film**2)         # n_t in nm^-3


def boltzmann(phi):
    n = NI * np.exp(phi / VT)
    return n, n / VT


def fermi_dirac(phi):
    s = np.linspace(0, 8, 401)
    f = 1 / (1 + np.exp(s[None, :]**2 - (phi[:, None] - OFFSET) / VT))
    pref = NC * 4 / np.sqrt(np.pi) * (s[1] - s[0])
    return pref * (f @ s**2), pref * ((f * (1 - f)) @ s**2) / VT


def solve_poisson(v1, v2, charge=boltzmann, start=None, film=FILM, ox=OX):
    """Damped Newton; returns the potential (V) on the grid."""
    l1, l2 = KS / KOX * ox[0], KS / KOX * ox[1]
    if start is None:
        phi = v1 + (v2 - v1) * (l1 + film * Y) / (film + l1 + l2)
        cap = VT * np.log(density_unit(film) / NI)
        phi = phi - max(0.0, phi.max() - cap)
    else:
        phi = start.copy()
    for _ in range(500):
        n, dn = charge(phi)
        res = D2 @ phi / film**2 - COUL / KS * n
        jac = D2 / film**2 - np.diag(COUL / KS * dn)
        res[0] = phi[0] - v1 - l1 * (D1[0] @ phi) / film
        res[-1] = phi[-1] - v2 + l2 * (D1[-1] @ phi) / film
        jac[0], jac[-1] = -l1 * D1[0] / film, l2 * D1[-1] / film
        jac[0, 0] += 1
        jac[-1, -1] += 1
        step = np.linalg.solve(jac, -res)
        size = np.abs(step).max()
        phi = phi + step * min(1.0, VT / max(size, 1e-30))
        if size < 1e-9:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def scaled(phi, film=FILM):
    u = phi / VT + np.log(NI / density_unit(film))
    du = D1 @ phi / VT
    return u, du, du**2 - 2 * np.exp(u)


def to_g(v, film=FILM):
    return v / VT + np.log(NI / density_unit(film))


def to_v(g, film=FILM):
    return VT * (g - np.log(NI / density_unit(film)))


def ratios(film=FILM, ox=OX):
    return KS * ox[0] / (KOX * film), KS * ox[1] / (KOX * film)


def closed_form(g1, g2, r1, r2):
    """One-unknown shooting with w = exp(-u/2), w'' = (C/4) w."""
    def w_of(u0, y):
        slope = (u0 - g1) / r1
        C = slope**2 - 2 * np.exp(u0)
        k = max(np.sqrt(abs(C)) / 2, 1e-12)
        if C < 0:
            c, s = np.cos(k * y), np.sin(k * y) / k
        else:
            c, s = np.cosh(k * y), np.sinh(k * y) / k
        w0 = np.exp(-u0 / 2)
        return C, w0 * (c - slope / 2 * s), w0 * (C / 4 * s - slope / 2 * c)

    def too_high(u0):
        C, w, dw = w_of(u0, 1.0)
        if C <= -4 * np.pi**2 or w <= 0:
            return True
        return -2 * np.log(w) - 2 * r2 * dw / w > g2

    lo, hi = g1 - 1.0, g1
    while too_high(lo):
        lo -= 2.0
    for _ in range(100):
        mid = (lo + hi) / 2
        if too_high(mid):
            hi = mid
        else:
            lo = mid
    C, w, dw = w_of(lo, Y)
    return C, -2 * np.log(w), -2 * dw / w


def critical(dv, vt=VT, ni=NI, film=FILM, ox=OX):
    """Pole distance a and gate-1 bias of the algebraic solution."""
    r1, r2 = ratios(film, ox)
    a = brentq(lambda q: 2 * np.log(1 + 1 / q) + 2 * r1 / q
               + 2 * r2 / (1 + q) - dv / vt, 1e-3, 1e4, xtol=1e-13)
    g1 = np.log(2) - 2 * np.log(a) + 2 * r1 / a
    return a, vt * (g1 + np.log(density_unit(film, vt) / ni))


# ---------- symbolic tests of the three forms ----------
z, k = sp.symbols("z k", positive=True)
points = [(sp.Rational(3, 7), sp.Rational(5, 4)),
          (sp.Rational(9, 8), sp.Rational(2, 3))]
for S, C_expected in ((sp.sin(k * z) / k, -4 * k**2), (z, sp.Integer(0)),
                      (sp.sinh(k * z) / k, 4 * k**2)):
    u = sp.log(2 / S**2)
    for zz, kk in points:
        at = {z: zz, k: kk}
        ode = (sp.diff(u, z, 2) - 2 / S**2).subs(at)
        first = (sp.diff(u, z)**2 - 4 / S**2 - C_expected).subs(at)
        assert abs(sp.N(ode, 30)) < 1e-20 and abs(sp.N(first, 30)) < 1e-20
u_cosh = -2 * sp.log(sp.cosh(k * z))          # cosh would need negative density
assert all(sp.N(sp.diff(u_cosh, z, 2).subs({z: p, k: q})) < 0
           for p, q in points)
u_zero, u_one = sp.log(2 / z**2), -z**2 / 12  # first correction in C
assert sp.simplify(sp.diff(u_one, z, 2) - 2 / z**2 * u_one) == 0
assert sp.simplify(2 * sp.diff(u_zero, z) * sp.diff(u_one, z)
                   - 4 / z**2 * u_one - 1) == 0

# ---------- closed form against collocation, unequal oxides too ----------
worst = 0.0
for v1, v2, ox in ((0.45, 0.30, OX), (0.60, 0.45, OX), (0.90, 0.70, OX),
                   (0.80, 0.20, (1.0, 2.0)), (0.55, 0.50, (2.0, 1.0))):
    u, du, C = scaled(solve_poisson(v1, v2, ox=ox))
    assert np.ptp(C) < 1e-5 * (1 + 2 * np.exp(u.max()))
    C_form, u_form, du_form = closed_form(to_g(v1), to_g(v2), *ratios(ox=ox))
    worst = max(worst, np.abs(u - u_form).max())
    assert abs(C[-1] - C_form) < 1e-5 * (1 + abs(C_form))
assert worst < 1e-6

# ---------- critical bias: formula against root of the numerical C ----------
r1, r2 = ratios()
a, v1c = critical(DV)
v2c = v1c - DV


def numerical_C(shift):
    return scaled(solve_poisson(v1c + shift, v2c + shift))[2][-1]


root_shift = brentq(numerical_C, -0.05, 0.06, xtol=1e-10)
assert abs(root_shift) < 1e-7
phi_c = solve_poisson(v1c, v2c)
phi_alg = to_v(np.log(2 / (Y + a)**2))
assert np.abs(phi_c - phi_alg).max() < 1e-7
field = -(D1 @ phi_c) / FILM                                   # V/nm
tension = KS * sc.epsilon_0 * (field * 1e9)**2 / 2             # Pa
pressure = boltzmann(phi_c)[0] * 1e27 * sc.k * TEMP            # Pa
assert np.abs(tension / pressure - 1).max() < 1e-5

# ---------- C falls when both gates rise; low-bias limit ----------
shifts = np.linspace(-0.3, 0.3, 13)
C_scan = np.array([numerical_C(s) for s in shifts])
assert np.all(np.diff(C_scan) < 0)
C_low = (DV / VT / (1 + r1 + r2))**2
assert abs(C_scan[0] / C_low - 1) < 1e-3
assert scaled(solve_poisson(0.3, 0.3))[2][-1] < 0              # equal gates

# ---------- map of modes and bounds ----------
count = {True: 0, False: 0}
for v1 in np.linspace(0.3, 0.8, 6):
    for dv in (0.02, 0.1, 0.2, 0.3):
        u, du, C = scaled(solve_poisson(v1, v1 - dv))
        hyperbolic = bool(C[-1] > 0)
        count[hyperbolic] += 1
        assert hyperbolic == bool(v1 < critical(dv)[1])
        assert C[-1] > -4 * np.pi**2
        if hyperbolic:
            assert np.exp(u[-1]) < 2 and np.all(du < 0)
            assert to_g(v1 - dv) < np.log(2) - 2 * r2
assert min(count.values()) > 3

# ---------- zero-field point entering the film ----------
k0 = brentq(lambda q: -2 * np.log(np.cos(q)) + 2 * r1 * q * np.tan(q)
            - DV / VT, 1e-6, np.pi / 2 - 1e-9)
v2z = to_v(np.log(2 * k0**2))
v1z = v2z + DV
u, du, C = scaled(solve_poisson(v1z, v2z))
assert abs(du[-1]) < 1e-6 and C[-1] < 0 and v1z > v1c

# ---------- re-entrance when r2 > 1: thin film, thick oxides ----------
thin, thick = 3.0, (3.0, 3.0)
q1, q2 = ratios(thin, thick)
g2_fixed = -4.0


def weak_gate(b):
    return np.log(2) - 2 * np.log(b) - 2 * q2 / b - g2_fixed


crossings = []
for left, right in ((q2, 100.0), (1.0, q2)):
    a_thin = brentq(weak_gate, left, right) - 1
    crossings.append(np.log(2) - 2 * np.log(a_thin) + 2 * q1 / a_thin)


def thin_C(g1):
    return scaled(solve_poisson(to_v(g1, thin), to_v(g2_fixed, thin),
                                film=thin, ox=thick), thin)[2][-1]


assert thin_C(crossings[0] - 0.1) < 0 < thin_C(crossings[0] + 0.1)
assert thin_C(crossings[1] - 0.1) > 0 > thin_C(crossings[1] + 0.1)

# ---------- four example biases ----------
nt = density_unit(FILM)
v_mid = (v1c + v1z) / 2
cases = []
for name, v1 in (("hyperbolic", v1c - 0.10), ("algebraic", v1c),
                 ("trig monotone", v_mid), ("trig minimum", v1z + 0.10)):
    C, u, du = closed_form(to_g(v1), to_g(v1 - DV), r1, r2)
    phi = solve_poisson(v1, v1 - DV)
    sheet = nt * FILM * (du[-1] - du[0])
    assert abs(sheet / (FILM * W @ boltzmann(phi)[0]) - 1) < 1e-6
    cases.append((name, v1, C, nt * np.exp(u[0]), nt * np.exp(u[-1]),
                  sheet, du[0]))
sheet_c = cases[1][5]
assert abs(sheet_c / (2 * nt * FILM / (a * (1 + a))) - 1) < 1e-6
zero_points = []
for case in cases[2:]:
    kk = np.sqrt(-case[2]) / 2
    zero_points.append(np.arctan(-case[6] / (2 * kk)) / kk)
assert zero_points[0] > 1 > zero_points[1] > 0
slope_poly = BarycentricInterpolator(
    Y, D1 @ solve_poisson(cases[3][1], cases[3][1] - DV) / VT)
assert abs(float(slope_poly(zero_points[1]))) < 1e-5

# ---------- neglected effects at the critical bias ----------
low = np.array([0.2, 0.3])
assert np.allclose(fermi_dirac(low)[0], boltzmann(low)[0], rtol=1e-3)
phi_fd = solve_poisson(v1c, v2c, fermi_dirac)
sheet_fd = FILM * W @ fermi_dirac(phi_fd)[0]


def levels(phi, mass, offset):
    H = -HB / mass * D2[1:-1, 1:-1] / FILM**2 + np.diag(offset - phi[1:-1])
    energy, vec = np.linalg.eig(H)
    order = np.argsort(energy.real)[:25]
    prob = vec.real[:, order]**2
    return energy.real[order], prob / (FILM * (W[1:-1] @ prob))


def quantum_density(phi, scale):
    """Two valley ladders of a (100) film, hard walls, masses times scale."""
    offset = VT * np.log(NC * scale**1.5 / NI)
    n = np.zeros(M + 1)
    for valleys, m_conf, m_dos in ((2, ML, MT), (4, MT, np.sqrt(ML * MT))):
        energy, prob = levels(phi, m_conf * scale, offset)
        occ = (valleys * m_dos * scale * VT / (2 * np.pi * HB)
               * np.logaddexp(0, -energy / VT))
        n[1:-1] += prob @ occ
    return n


def quantum_sheet(v1, v2, scale=1.0):
    phi = solve_poisson(v1, v2)
    for _ in range(150):
        n = quantum_density(phi, scale)

        def predictor(p, n=n, old=phi):
            m = n * np.exp((p - old) / VT)
            return m, m / VT
        new = solve_poisson(v1, v2, predictor, start=phi)
        change = np.abs(new - phi).max()
        phi = new
        if change < 1e-7:
            return FILM * W @ quantum_density(phi, scale)
    raise RuntimeError("Schroedinger-Poisson loop did not converge")


box = levels(np.zeros(M + 1), ML, 0.0)[0][:3]
assert np.allclose(box, HB / ML * (np.pi * np.arange(1, 4) / FILM)**2,
                   rtol=1e-6)
deficit = [1 - quantum_sheet(v1c, v2c, s) / sheet_c for s in (1.0, 4.0, 9.0)]
assert deficit[0] > deficit[1] > deficit[2] > 0    # heavy mass: classical limit
assert deficit[2] < 0.6 * deficit[0]
sheet_q = quantum_sheet(v1c, v2c)
gate_shift = brentq(lambda s: quantum_sheet(v1c + s, v2c + s) - sheet_c,
                    0.0, 0.2, xtol=1e-5)
hole_ratio = np.exp(-2 * phi_c[-1] / VT)
doping = 1e15 * 1e-21                              # acceptors, nm^-3
phi_dop = solve_poisson(v1c, v2c, lambda p: (boltzmann(p)[0] + doping,
                                            boltzmann(p)[1]))
T_HOT = 360.0
vt_hot = sc.k * T_HOT / sc.e
ni_hot = NC * (T_HOT / TEMP)**1.5 * np.exp(-OFFSET / vt_hot)
v1_hot = critical(DV, vt_hot, ni_hot)[1]
BARRIER, M_OX = 3.1, 0.4                           # rough oxide values
wkb = np.exp(-2 * OX[0] * np.sqrt(M_OX * BARRIER / HB))

# ---------- output ----------
CM3, CM2 = 1e21, 1e14
print(f"film, each oxide: {FILM:.1f}, {OX[0]:.1f} nm")
print(f"permittivity film, oxide: {KS}, {KOX}")
print(f"temperature {TEMP:.0f} K, thermal voltage {VT:.5f} V")
print(f"intrinsic density {NI*CM3:.1e} cm^-3")
print(f"gate difference {DV:.2f} V, scaled {DV/VT:.3f}")
print(f"r1 = r2 = {r1:.3f}")
print(f"density unit n_t {nt*CM3:.3e} cm^-3")
print(f"weak-surface bound 2 n_t {2*nt*CM3:.3e} cm^-3")
print(f"weak-gate ceiling of hyperbolic mode {to_v(np.log(2)-2*r2):.4f} V")
print(f"critical a {a:.4f}, x0 {a*FILM:.3f} nm")
print(f"critical gate 1, gate 2: {v1c:.4f}, {v2c:.4f} V")
print(f"same from numerical C = 0, gate 1: {v1c+root_shift:.4f} V")
for x in (0.0, 5.0, 10.0):
    zz = x / FILM + a
    print(f"algebraic x={x:.0f} nm: phi {to_v(np.log(2/zz**2)):.4f} V, "
          f"n {2*nt/zz**2*CM3:.3e} cm^-3")
print(f"front film field {field[0]*10:.4f} MV/cm")
print(f"front field tension {tension[0]/1e3:.3f} kPa")
print(f"front electron pressure {pressure[0]/1e3:.3f} kPa")
print(f"low-bias limit of C {C_low:.4f}")
print(f"zero field at back surface: gates {v1z:.4f}, {v2z:.4f} V")
for name, v1, C, nf, nb, sheet, _ in cases:
    print(f"{name}: gates {v1:.4f}, {v1-DV:.4f} V, C {C:.4f}")
    print(f"  n front {nf*CM3:.3e}, back {nb*CM3:.3e} cm^-3")
    print(f"  sheet density {sheet*CM2:.3e} cm^-2")
print(f"zero-field point, trig monotone {zero_points[0]*FILM:.2f} nm")
print(f"zero-field point, trig minimum {zero_points[1]*FILM:.2f} nm")
print(f"largest closed-form error in u {worst:.1e}")
print(f"re-entrant film, each oxide: {thin:.1f}, {thick[0]:.1f} nm")
print(f"re-entrant r1 = r2 = {q2:.2f}")
print(f"re-entrant gate 2 {to_v(g2_fixed, thin):.4f} V")
print(f"hyperbolic for gate 1 from {to_v(crossings[0], thin):.4f} "
      f"to {to_v(crossings[1], thin):.4f} V")
print(f"Fermi-Dirac sheet density {sheet_fd*CM2:.3e} cm^-2")
print(f"Fermi-Dirac change {100*(sheet_fd/sheet_c-1):.2f} %")
print(f"valley masses {ML}, {MT} electron masses")
print(f"quantum sheet density {sheet_q*CM2:.3e} cm^-2")
print(f"quantum change {100*(sheet_q/sheet_c-1):.1f} %")
print(f"gate shift restoring classical charge {gate_shift*1e3:.1f} mV")
print(f"hole/electron ratio at back surface {hole_ratio:.1e}")
print(f"acceptors {doping*CM3:.0e} cm^-3 move phi by "
      f"{np.abs(phi_dop-phi_c).max()*1e3:.4f} mV")
print(f"critical gate 1 at {T_HOT:.0f} K {v1_hot:.4f} V")
print(f"front oxide field {field[0]*10*KS/KOX:.3f} MV/cm")
print(f"oxide barrier {BARRIER} eV, mass {M_OX}, WKB factor {wkb:.1e}")
print("OK")
```

Running it gives:

```
film, each oxide: 10.0, 1.5 nm
permittivity film, oxide: 11.7, 3.9
temperature 300 K, thermal voltage 0.02585 V
intrinsic density 1.0e+10 cm^-3
gate difference 0.15 V, scaled 5.802
r1 = r2 = 0.450
density unit n_t 1.672e+17 cm^-3
weak-surface bound 2 n_t 3.343e+17 cm^-3
weak-gate ceiling of hyperbolic mode 0.4246 V
critical a 0.3615, x0 3.615 nm
critical gate 1, gate 2: 0.5648, 0.4148 V
same from numerical C = 0, gate 1: 0.5648 V
algebraic x=0 nm: phi 0.5005 V, n 2.557e+18 cm^-3
algebraic x=5 nm: phi 0.4556 V, n 4.504e+17 cm^-3
algebraic x=10 nm: phi 0.4319 V, n 1.803e+17 cm^-3
front film field 0.1430 MV/cm
front field tension 10.593 kPa
front electron pressure 10.593 kPa
low-bias limit of C 9.3258
zero field at back surface: gates 0.6096, 0.4596 V
hyperbolic: gates 0.4648, 0.3148 V, C 8.5976
  n front 1.509e+17, back 7.329e+15 cm^-3
  sheet density 4.651e+10 cm^-2
algebraic: gates 0.5648, 0.4148 V, C 0.0000
  n front 2.557e+18, back 1.803e+17 cm^-3
  sheet density 6.791e+11 cm^-2
trig monotone: gates 0.5872, 0.4372 V, C -3.1569
  n front 3.849e+18, back 3.158e+17 cm^-3
  sheet density 9.630e+11 cm^-2
trig minimum: gates 0.7096, 0.5596 V, C -17.6619
  n front 1.725e+19, back 3.223e+18 cm^-3
  sheet density 3.060e+12 cm^-2
zero-field point, trig monotone 14.70 nm
zero-field point, trig minimum 6.06 nm
largest closed-form error in u 6.6e-12
re-entrant film, each oxide: 3.0, 3.0 nm
re-entrant r1 = r2 = 3.00
re-entrant gate 2 0.3888 V
hyperbolic for gate 1 from 0.4479 to 0.7966 V
Fermi-Dirac sheet density 6.747e+11 cm^-2
Fermi-Dirac change -0.65 %
valley masses 0.916, 0.19 electron masses
quantum sheet density 4.520e+11 cm^-2
quantum change -33.4 %
gate shift restoring classical charge 23.0 mV
hole/electron ratio at back surface 3.1e-15
acceptors 1e+15 cm^-3 move phi by 0.0271 mV
critical gate 1 at 360 K 0.5295 V
front oxide field 0.429 MV/cm
oxide barrier 3.1 eV, mass 0.4, WKB factor 3.7e-08
OK
```
